# Skin Depth and the NMR Line of a Copper Plate: a numerical check

```python
"""
Result under test: in a metal plate much thicker than the skin depth
delta = sqrt(2/(omega*mu0*sigma)), the nuclear part of the absorbed rf power
is proportional to chi' + chi'', so that the maximum of a Lorentzian line
swept in field lies (sqrt(2)-1) half-widths above the true centre.

Symbols (SI, time factor exp(+i omega t), chi = chi' - i chi''):
  sigma conductivity, omega angular frequency, T2 transverse relaxation time,
  y = (gamma*B - omega)*T2 field offset in half-widths,
  chi_m peak value of chi'', d plate thickness,
  G = integral of (H/H1)^2 over the plate = |G| exp(-i phi).
Powers are in units of omega*mu0*delta*H1^2/2, for both faces together.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.optimize import minimize_scalar

mu0 = const.mu_0
sigma = 5.8e7            # S/m, rough room-temperature value for copper
electron_density = 8.5e28  # 1/m^3, rough, one conduction electron per atom
frequency = 100e6        # Hz
T2 = 100e-6              # s, model value
omega = 2 * np.pi * frequency
delta = np.sqrt(2 / (omega * mu0 * sigma))


def solve_plate(d, chi, n=4000):
    """Finite-difference field in half the plate, from face to midplane.
    Returns depth, H/H1, Joule loss, direct spin loss, integral of H^2."""
    h = 0.5 * d / n
    k2 = 1j * omega * mu0 * sigma * (1 + chi)
    bands = np.zeros((3, n), dtype=complex)
    bands[0, 1:] = 1
    bands[1, :] = -2 - k2 * h**2
    bands[2, :-1] = 1
    bands[2, n - 2] = 2          # zero slope at the midplane
    rhs = np.zeros(n, dtype=complex)
    rhs[0] = -1                  # unit field at the face
    H = np.concatenate(([1.0 + 0j], solve_banded((1, 1), bands, rhs)))
    z = h * np.arange(n + 1)
    unit = 0.5 * omega * mu0 * delta
    current = np.diff(H) / h
    joule = 2 * 0.5 * h * np.sum(abs(current)**2) / sigma / unit
    chi_abs = -np.imag(chi)
    H_sq = h * (np.sum(abs(H)**2) - 0.5 * (abs(H[0])**2 + abs(H[-1])**2))
    spin = 2 * 0.5 * omega * mu0 * chi_abs * H_sq / unit
    G_num = 2 * h * (np.sum(H**2) - 0.5 * (H[0]**2 + H[-1]**2))
    return z, H, joule, spin, G_num


def G_formula(d):
    k = (1 + 1j) / delta
    return (d / 2 + np.sinh(k * d) / (2 * k)) / np.cosh(k * d / 2)**2


def phase(d):
    return -np.angle(G_formula(d))


def bloch_chi(y, chi_m, confined=True):
    """Steady state of the linearised Bloch equations, solved numerically.
    confined: the normal rf field in the plate is H_n = -M_n."""
    omega0 = omega + y / T2
    chi0 = 2 * chi_m / (omega * T2)
    s = 1j * omega + 1 / T2
    coupling = omega0 * (1 + chi0) if confined else omega0
    matrix = np.array([[s, -coupling], [omega0, s]])
    return np.linalg.solve(matrix, np.array([0, chi0 * omega0]))[0]


# Skin depth from the numerical field, and validity of the local description
thick = 20 * delta
z, H, joule0, _, _ = solve_plate(thick, 0)
depth_num = np.interp(1.0, -np.log(abs(H[:1000])), z[:1000])
assert abs(depth_num / delta - 1) < 1e-5
assert abs(delta * 1e6 - 6.6) < 0.05
tau = sigma * const.m_e / (electron_density * const.e**2)
v_fermi = const.hbar * (3 * np.pi**2 * electron_density)**(1 / 3) / const.m_e
mean_free_path = v_fermi * tau
displacement_ratio = omega * const.epsilon_0 / sigma
assert mean_free_path < delta / 50 and omega * tau < 1e-3
assert displacement_ratio < 1e-6

# Bloch susceptibility against the Lorentzian forms
for y in (-2.0, -0.4, 0.0, 0.7, 3.0):
    lorentz = 1e-5 * (y - 1j) / (1 + y**2)
    free = bloch_chi(y, 1e-5, confined=False)
    assert abs(free / lorentz - 1) < 2e-4   # neglected terms: 1/(omega*T2)
    for chi_m in (1e-3, 1e-4):
        change = abs(bloch_chi(y, chi_m) / bloch_chi(y, chi_m, False) - 1)
        assert change < 1.5 * chi_m         # normal field is second order


def derivatives(d, step=1e-3):
    """Derivatives of (Joule, spin) loss with respect to chi' and chi''."""
    out = []
    for direction in (1, -1j):
        plus = solve_plate(d, step * direction)
        minus = solve_plate(d, -step * direction)
        out.append([(plus[i] - minus[i]) / (2 * step) for i in (2, 3)])
    return np.array(out)


# Loss budget of a thick plate: rows chi', chi''; columns Joule, spin
budget = derivatives(thick)
assert np.allclose(budget, [[0.5, 0.0], [-0.5, 1.0]], atol=3e-5)

# Surface impedance of one face, from the numerical electric field
chi_test = 0.02 - 0.03j
zt, Ht, joule_t, spin_t, _ = solve_plate(thick, chi_test)
Z_formula = (1 + 1j) * np.sqrt(1 + chi_test) / (sigma * delta)
step_z = zt[1]
slope = (-3 * Ht[0] + 4 * Ht[1] - Ht[2]) / (2 * step_z)
assert abs(-slope / sigma / Z_formula - 1) < 5e-5
power_from_Z = 2 * 0.5 * Z_formula.real / (0.5 * omega * mu0 * delta)
assert abs((joule_t + spin_t) / power_from_Z - 1) < 5e-5

# Arbitrary thickness
for ratio in (0.5, 1.0, 2.0, 3.0, 6.0, 20.0):
    d = ratio * delta
    G = G_formula(d) / delta
    assert abs(solve_plate(d, 0)[4] / delta - G) < 2e-5
    total = derivatives(d).sum(axis=1)
    assert np.allclose(total, [-G.imag, G.real], atol=3e-5)
assert abs(phase(0.2 * delta) / (0.2**2 / 3) - 1) < 0.01
assert abs(phase(thick) - np.pi / 4) < 1e-5

# Complete field sweeps: numerical Bloch response inside the numerical field
chi_sweep = 1e-3     # offsets of order chi_sweep are expected in y


def sweep_signal(y, d, background):
    _, _, joule, spin, _ = solve_plate(d, bloch_chi(y, chi_sweep))
    return (joule + spin - background) / chi_sweep


found = {}
for ratio in (2.0, 20.0):
    d = ratio * delta
    base = solve_plate(d, 0)[2]
    phi = phase(d)
    top = minimize_scalar(lambda y: -sweep_signal(y, d, base),
                          bounds=(-0.5, 1.5), method="bounded",
                          options={"xatol": 1e-5})
    low = minimize_scalar(lambda y: sweep_signal(y, d, base),
                          bounds=(-5.0, -0.8), method="bounded",
                          options={"xatol": 1e-5})
    size = abs(G_formula(d)) / delta
    assert abs(top.x - np.tan(phi / 2)) < 5e-3
    assert abs(low.x + 1 / np.tan(phi / 2)) < 3e-2   # shallow minimum
    assert abs(-top.fun / size - (1 + np.cos(phi)) / 2) < 5e-3
    assert abs(low.fun / size - (np.cos(phi) - 1) / 2) < 5e-3
    found[ratio] = (top.x, low.x, -2 * top.fun, 2 * low.fun)
assert abs(found[20.0][0] - (np.sqrt(2) - 1)) < 5e-3
assert abs(found[20.0][2] - (1 + np.sqrt(2)) / 2) < 5e-3
assert abs(found[20.0][3] - (1 - np.sqrt(2)) / 2) < 5e-3

# Largest phase over thickness
best = minimize_scalar(lambda r: -phase(r * delta), bounds=(1.0, 5.0),
                       method="bounded")
scan = np.linspace(0.1, 20, 2000)
assert max(phase(r * delta) for r in scan) <= -best.fun + 1e-9
assert -best.fun > np.pi / 4

half_width = 1 / (2 * np.pi * T2)
peak_y = np.tan(phase(thick) / 2)
shift_hz = peak_y * half_width

print(f"conductivity (rough input): {sigma:.2e} S/m")
print(f"frequency: {frequency/1e6:.0f} MHz")
print(f"angular frequency: {omega:.4e} rad/s")
print(f"skin depth, formula: {delta*1e6:.3f} micrometre")
print(f"skin depth, numerical field: {depth_num*1e6:.3f} micrometre")
print(f"electron density (rough input): {electron_density:.1e} m^-3")
print(f"electron mean free path: {mean_free_path*1e9:.0f} nm")
print(f"omega*tau of electrons: {omega*tau:.1e} (no unit)")
print(f"displacement/conduction current: {displacement_ratio:.1e} (no unit)")
print(f"surface resistance: {1e3/(sigma*delta):.3f} milliohm")
print("Thick plate (d = 20 delta), loss per unit chi, numerical,")
print("in units of omega*mu0*delta*H1^2/2:")
print(f"  Joule loss per chi': {budget[0,0]:.4f}")
print(f"  Joule loss per chi'': {budget[1,0]:.4f}")
print(f"  direct spin loss per chi'': {budget[1,1]:.4f}")
print(f"  total per chi': {budget[0].sum():.4f}")
print(f"  total per chi'': {budget[1].sum():.4f}")
print("Thickness: d/delta, d (micrometre), phi (degree), peak y (half-widths)")
for r in (0.2, 0.5, 1, 2, 3, 4, 6, 10, 20):
    p = phase(r * delta)
    print(f"  {r:4.1f} {r*delta*1e6:7.2f} {np.degrees(p):7.2f}"
          f" {np.tan(p/2):7.4f}")
print(f"largest phi: {np.degrees(-best.fun):.2f} degree"
      f" at d/delta = {best.x:.2f}")
print(f"Field sweep, numerical, chi_m = {chi_sweep:.0e}, d = 20 delta:")
print(f"  maximum at y = {found[20.0][0]:.3f} half-widths")
print(f"  minimum at y = {found[20.0][1]:.2f} half-widths")
print(f"  maximum of (chi'+chi'')/chi_m: {found[20.0][2]:.3f}")
print(f"  minimum of (chi'+chi'')/chi_m: {found[20.0][3]:.3f}")
print(f"Formula: maximum at y = {peak_y:.4f},"
      f" minimum at y = {-1/peak_y:.4f}")
print(f"Formula: extreme values {(1+np.sqrt(2))/2:.4f}"
      f" and {(1-np.sqrt(2))/2:.4f}")
print(f"T2 (model): {T2*1e6:.0f} microsecond")
print(f"omega*T2: {omega*T2:.4e} (no unit)")
print(f"half-width at half-maximum: {half_width:.1f} Hz")
print(f"thick-plate peak displacement: {shift_hz:.1f} Hz")
print(f"relative field displacement: {shift_hz/frequency*1e6:.2f} ppm")
print("checks complete")
```

Output:

```
conductivity (rough input): 5.80e+07 S/m
frequency: 100 MHz
angular frequency: 6.2832e+08 rad/s
skin depth, formula: 6.609 micrometre
skin depth, numerical field: 6.609 micrometre
electron density (rough input): 8.5e+28 m^-3
electron mean free path: 38 nm
omega*tau of electrons: 1.5e-05 (no unit)
displacement/conduction current: 9.6e-11 (no unit)
surface resistance: 2.609 milliohm
Thick plate (d = 20 delta), loss per unit chi, numerical,
in units of omega*mu0*delta*H1^2/2:
  Joule loss per chi': 0.5000
  Joule loss per chi'': -0.5000
  direct spin loss per chi'': 1.0000
  total per chi': 0.5000
  total per chi'': 0.5000
Thickness: d/delta, d (micrometre), phi (degree), peak y (half-widths)
   0.2    1.32    0.76  0.0067
   0.5    3.30    4.77  0.0416
   1.0    6.61   18.76  0.1652
   2.0   13.22   59.90  0.5762
   3.0   19.83   68.62  0.6824
   4.0   26.43   45.49  0.4193
   6.0   39.65   43.01  0.3940
  10.0   66.09   45.02  0.4144
  20.0  132.17   45.00  0.4142
largest phi: 72.12 degree at d/delta = 2.65
Field sweep, numerical, chi_m = 1e-03, d = 20 delta:
  maximum at y = 0.413 half-widths
  minimum at y = -2.42 half-widths
  maximum of (chi'+chi'')/chi_m: 1.207
  minimum of (chi'+chi'')/chi_m: -0.207
Formula: maximum at y = 0.4142, minimum at y = -2.4142
Formula: extreme values 1.2071 and -0.2071
T2 (model): 100 microsecond
omega*T2: 6.2832e+04 (no unit)
half-width at half-maximum: 1591.5 Hz
thick-plate peak displacement: 659.2 Hz
relative field displacement: 6.59 ppm
checks complete
```
